# Temperature-to-the-fourth conductance correction of a helical edge with one scalar impurity, part 1

(Sections cited here and not found follow in the second part.)

## Part I. From forbidden reflection to the $T^4$ law

### The situation

A helical edge has one right-moving and one left-moving state at the Fermi energy, related by time reversal. A nonmagnetic impurity cannot by itself turn one into the other, so for weak interactions and ideal contacts the two-terminal conductance at zero temperature is $e^2/h$. At finite temperature electrons also exchange energy with each other. If the spin axis is the same at all momenta, a density interaction conserves the numbers of right and left movers separately. If the axis turns with momentum, these numbers are no longer conserved: one electron may reverse while a second takes up the energy, and the impurity supplies the missing momentum. The task is to find the power of temperature and its coefficient.

### Model and conventions

The algebra uses $\hbar=k_B=1$, so temperature $T$ is an energy and a velocity $v$ stands for $\hbar v$ when numbers are inserted. The charge $e$ is kept in currents, and $h=2\pi$.

Right movers $R$ of momentum $k$ have energy $e(k)$, which increases over the momentum range of the edge. Left movers $L$ of momentum $k$ have energy $e(-k)$. The Fermi energy, measured from the crossing of the branches, is $\mu=e(k_F)>0$, with $v_F=e'(k_F)$. The spinors are

$$\chi_R(k)=\begin{pmatrix}\cos\theta(k)\\ \sin\theta(k)\end{pmatrix},\qquad
\chi_L(k)=\begin{pmatrix}-\sin\theta(k)\\ \cos\theta(k)\end{pmatrix},\qquad \theta(-k)=\theta(k).$$

Time reversal is $\Theta=i\sigma_yK$, where $K$ is complex conjugation, and it sends $k$ to $-k$. It gives $i\sigma_y\chi_R(k)=(\sin\theta,-\cos\theta)^T=-\chi_L(k)=-\chi_L(-k)$. The last step needs $\theta$ to be even. The partner $L$ at $-k$ has energy $e(k)$, as it must.

The overlaps follow by multiplying the spinors:

$$\langle R,k|R,k'\rangle=\langle L,k|L,k'\rangle=\cos[\theta(k)-\theta(k')],$$
$$\langle L,k|R,k'\rangle=\sin[\theta(k')-\theta(k)],\qquad \langle R,k|L,k'\rangle=\sin[\theta(k)-\theta(k')].$$

The impurity potential $V(x)$ is a scalar in spin space and is confined to a finite region. Its Fourier transform is $V(q)=\int dx\,e^{-iqx}V(x)$. The interaction is

$$H_{\rm int}=\tfrac12\int dx\,dx'\,U(x-x'):\!n(x)n(x')\!:,$$

where $n$ is the density summed over spin, the colons denote normal ordering, and $U$ is even and screened to a finite range. The calculation takes rates to second order in $U$. It assumes $T\ll\mu$, so the crossing point is thermally remote.

### Why elastic backscattering vanishes

To first order in $V$, reflection from $R,k$ to $L,-k$ has the amplitude $V(-2k)\sin[\theta(k)-\theta(-k)]=0$. The potential does have matrix elements between the branches when $|k|\ne|k'|$, but those connect different energies.

The same holds to all orders in $V$. Let $\hat t=V+VG^+V$ be the scattering operator, with $G^+$ the retarded Green function including $V$. Because $V$ and the edge Hamiltonian are invariant under $\Theta$, while complex conjugation turns a retarded function into an advanced one, $\Theta\hat t\,\Theta^{-1}=\hat t^\dagger$. An antiunitary operator obeys $\langle\Theta a|\Theta b\rangle=\langle b|a\rangle$, and here $\Theta^2=-1$. For an incoming state $\phi$, the reflection amplitude is therefore

$$\langle\Theta\phi|\hat t\phi\rangle=\langle\Theta\hat t\phi|\Theta\Theta\phi\rangle
=-\langle\hat t^\dagger\Theta\phi|\phi\rangle=-\langle\Theta\phi|\hat t\phi\rangle .$$

A number equal to its own negative is zero. The proof uses no detail of $V$. It also covers the static mean field made by the interaction in equilibrium, because that field is invariant under $\Theta$. Under a bias the mean field may acquire a time-reversal-odd part proportional to the voltage. The reflection probability is then quadratic in the voltage and the current cubic, so the linear conductance is unaffected.

On a closed ring, reflection would split each degenerate pair of levels. For the scalar impurity of the worked example in Part II, the largest splitting among 21 pairs around the Fermi energy is $9\times10^{-18}$ eV, which is rounding error; the test required less than $10^{-12}$ eV. An impurity of the same shape with 0.02 of the strength, but proportional to $\sigma_x$, splits the pair at $k_F$ by $1.57\times10^{-7}$ eV. This was tested to agree within 2% with first-order perturbation theory.

### The two-electron amplitude is antisymmetric

Let $\psi_j$ be the exact one-electron scattering states in the impurity potential, normalized to unit amplitude far away. Incoming electrons 1 and 2 are described by states with outgoing scattered waves, and final electrons 3 and 4 by states with incoming scattered waves. To first order in $U$, the amplitude for $1,2\to3,4$ is

$$A=\int dx\,dx'\,U(x-x')\Big\{[\psi_3^\dagger\psi_1](x)\,[\psi_4^\dagger\psi_2](x')
-[\psi_4^\dagger\psi_1](x)\,[\psi_3^\dagger\psi_2](x')\Big\}.$$

The second term is the exchange term required by Fermi statistics. If labels 1 and 2 are interchanged, the first product becomes $[\psi_3^\dagger\psi_2](x)[\psi_4^\dagger\psi_1](x')$. Renaming $x\leftrightarrow x'$ and using the evenness of $U$ turns this into the exchange product, so $A$ changes sign.

Consider $RR\to RL$: electrons 1, 2 and 3 move right and electron 4 moves left. There is one right-moving scattering state at each energy, so 1 and 2 differ in nothing but their energies $\varepsilon_1$ and $\varepsilon_2$. Antisymmetry then makes $A$ vanish at $\varepsilon_1=\varepsilon_2$. If $A$ is smooth near the Fermi energy, its leading form is

$$A=(\varepsilon_1-\varepsilon_2)F ,$$

where $F$ is evaluated with all energies at $\mu$.

Smoothness has a condition. Far from the impurity the integrand carries the phase $e^{iQx}$, with

$$Q=k_1+k_2-k_3-k_4 .$$

Near the Fermi points $k_1,k_2,k_3\approx k_F$ and $k_4\approx-k_F$, so $Q\approx2k_F$. The distant regions then oscillate and leave finite boundary terms. The argument fails if $Q$ can approach zero, which happens when an electron near the branch crossing takes part. Such events carry an activation factor, discussed in Part II. At $k_F=0$ the present law does not apply.

The dimensions serve as a check on any implementation. $U$ in position space is an energy and $A$ contains two integrations over length, so $A$ has dimension energy times length squared, and $F$ is an area.

### Golden rule

For an edge of length $\mathcal L$, normalized states carry a factor $\mathcal L^{-1/2}$ each, and the matrix element is $A/\mathcal L^2$. The equilibrium rate of $RR\to RL$ is

$$\Gamma=2\pi\,\frac12\sum_{1,2,3,4}\frac{|A|^2}{\mathcal L^4}\,
f_1f_2(1-f_3)(1-f_4)\,\delta(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4).$$

Here $f_j$ is the Fermi function. The factor $1/2$ prevents the pair $(1,2)$ from being counted twice. The final electrons are distinguishable by direction and need no such factor. Each sum becomes $\mathcal L\int d\varepsilon/(2\pi v_F)$, and the four lengths cancel $\mathcal L^{-4}$, as they should for one impurity.

Write $\varepsilon_j=\mu+Tx_j$. Four energy integrals give $T^4$, the delta function gives $T^{-1}$, and $|A|^2$ gives $T^2$. Hence

$$\Gamma=\frac{\pi|F|^2T^5}{(2\pi v_F)^4}\,J,$$
$$J=\int d^4x\,(x_1-x_2)^2f(x_1)f(x_2)[1-f(x_3)][1-f(x_4)]\,\delta(x_1+x_2-x_3-x_4),$$

with $f(x)=1/(e^x+1)$.

### The phase-space integral

Let $E=x_1+x_2$, $x_1=E/2+y$ and $x_2=E/2-y$. The Jacobian is one, and $(x_1-x_2)^2=4y^2$. With $n(E)=1/(e^E-1)$,

$$f(x)f(E-x)=n(E)\,[1-f(x)-f(E-x)] .$$

To verify this, set $a=e^x$ and $b=e^{E-x}$. The bracket is $1-\frac1{a+1}-\frac1{b+1}=\frac{ab-1}{(a+1)(b+1)}$, and $ab-1=e^E-1$.

Since $1-f(E/2-y)=f(y-E/2)$, the bracket at $x=E/2+y$ becomes

$$B(y)=f(y-E/2)-f(y+E/2)=\int_{-E/2}^{E/2}ds\,h(y-s),\qquad h(y)=-f'(y).$$

The function $h$ is even and has unit area and second moment $\pi^2/3$. Therefore $\int B\,dy=E$, and

$$\int dy\,4y^2B(y)=4\int_{-E/2}^{E/2}ds\left(s^2+\frac{\pi^2}3\right)
=4\left(\frac{E^3}{12}+\frac{\pi^2E}{3}\right)=\frac{E^3+4\pi^2E}{3}.$$

For the final pair, $1-f(x)=f(-x)$ turns the integral into the unweighted one with $E$ replaced by $-E$:

$$\int dx_3\,[1-f(x_3)][1-f(E-x_3)]=-E\,n(-E)=\frac{E}{1-e^{-E}} .$$

Multiplying both pair integrals and using $n(E)/(1-e^{-E})=e^E/(e^E-1)^2$,

$$J=\frac13\int_{-\infty}^{\infty}dE\,(E^4+4\pi^2E^2)\frac{e^E}{(e^E-1)^2}.$$

For positive $E$, the fraction is $\sum_{m\ge1}m e^{-mE}$, and it is even in $E$. Each term integrates to a factorial, so

$$I_{2r}\equiv\int_{-\infty}^{\infty}\frac{E^{2r}e^E}{(e^E-1)^2}dE=2(2r)!\,\zeta(2r),\qquad
I_2=\frac{2\pi^2}{3},\quad I_4=\frac{8\pi^4}{15}.$$

Thus

$$J=\frac13\left(\frac{8\pi^4}{15}+\frac{8\pi^4}{3}\right)=\frac{16\pi^4}{15}.$$

A direct sum over a three-dimensional energy grid gives 103.90299, against 103.90303 from this expression.

### From rate to conductance

Under a bias voltage $\mathcal V$, right movers have chemical potential $\mu_R$ and left movers $\mu_L$, with $\mu_R-\mu_L=e\mathcal V$. For $RR\to RL$, the ratio of the reverse to the forward occupation factors follows from $(1-f_j)/f_j=e^{(\varepsilon_j-\mu_j)/T}$:

$$\frac{(1-f_1)(1-f_2)f_3f_4}{f_1f_2(1-f_3)(1-f_4)}
=e^{(\varepsilon_1+\varepsilon_2-\varepsilon_3-\varepsilon_4-2\mu_R+\mu_R+\mu_L)/T}
=e^{-e\mathcal V/T}.$$

Energy conservation removes the energies. The net rate is $\Gamma(1-e^{-e\mathcal V/T})\approx\Gamma e\mathcal V/T$ at small bias.

A second channel, $RL\to LL$, also converts one right mover into a left mover. Time reversal exchanges initial and final states and reverses their directions, so it maps the amplitude of $RR\to RL$ onto one of $RL\to LL$ with equal modulus. In equilibrium the occupation factors of a process and its reverse are equal on the energy shell, by the ratio above at $\mathcal V=0$. The second channel therefore has the same rate $\Gamma$.

Each event removes one electron from the transmitted current. The backscattered current is $I_B=e\,(2\Gamma)\,e\mathcal V/T$, and $\delta G=-2e^2\Gamma/T$. Dividing by $e^2/h=e^2/(2\pi)$,

$$\frac{\delta G}{e^2/h}=-\frac{4\pi\Gamma}{T}
=-\frac{4\pi^2J|F|^2T^4}{16\pi^4v_F^4}
=-\frac{4\pi^2}{15}\,\frac{|F|^2T^4}{v_F^4}.$$

This is the leading low-temperature term for nonzero $F$, to second order in the interaction. No expansion in $V$ has been used so far. As a test of the bias argument and the factor of two, both channels were summed on the energy grid at $e\mathcal V/T=0.02$. The net rate divided by its predicted value is 1.000012.

### Reversal of two electrons

In $RR\to LL$ both final electrons also belong to one family. The amplitude is antisymmetric in each pair and starts as $(\varepsilon_1-\varepsilon_2)(\varepsilon_3-\varepsilon_4)F_2$. The rate gains two powers of $T$. With two identical pairs it is

$$\Gamma_2=2\pi\,\frac14\,\frac{|F_2|^2T^7J_2}{(2\pi v_F)^4},\qquad
J_2=\frac19\int_{-\infty}^{\infty}(E^3+4\pi^2E)^2\frac{e^E}{(e^E-1)^2}dE .$$

Both pair integrals now carry the weight $4y^2$. Using $I_6=32\pi^6/21$, the square expands to

$$J_2=\frac19\left(I_6+8\pi^2I_4+16\pi^4I_2\right)=\frac{64\pi^6}{35}.$$

Each event transfers charge $2e$ and changes the electrochemical energy by $2e\mathcal V$, so $\delta G_2=-4e^2\Gamma_2/T$. This gives

$$\frac{\delta G_2}{e^2/h}=-\frac{J_2|F_2|^2T^6}{4\pi^2v_F^4}=-\frac{16\pi^4}{35}\,\frac{|F_2|^2T^6}{v_F^4},$$

which is subleading at low temperature.

## Part II. The coefficient, its limits and a worked case

### Symbols and results carried over

Right movers have energy $e(k)$ and left movers $e(-k)$, with $\mu=e(k_F)$ and $v_F=e'(k_F)$. The even angle $\theta(k)$ rotates the spinors, and overlaps between branches are sines of angle differences. $V(q)$ and $U(q)$ are the transforms of the impurity and the interaction. For $RR\to RL$ the amplitude is $A=(\varepsilon_1-\varepsilon_2)F$, and

$$\frac{\delta G}{e^2/h}=-\frac{4\pi^2}{15}\frac{|F|^2T^4}{v_F^4}.$$

It remains to find $F$, now to first order in $V$.

### Setting up the four contributions

To first order the impurity acts on one of the four electron lines. The initial state 1 becomes $|1\rangle+G_0(\varepsilon_1)V|1\rangle$, where $G_0$ is the Green function of the clean edge. A final state receives the corresponding correction on its left side. Momentum conservation in $U$ fixes the intermediate momentum. It is $k_j-Q$ for an initial line and $k_j+Q$ for a final line. In all four cases the impurity factor is $V(-Q)$, whose modulus equals that of $V(Q)$ for a real potential. This common factor is restored at the end.

For a slope at the Fermi points it is enough to choose

$$k_1=k_F+\tfrac{\delta}{2},\quad k_2=k_F-\tfrac{\delta}{2},\quad k_3=k_F,\quad k_4=-k_F,$$

and keep first order in $\delta$. Then $Q=2k_F$, and energy is conserved to this order. Also $\varepsilon_1-\varepsilon_2=v_F\delta$. With $\theta_j=\theta(k_j)$, $\theta_F=\theta(k_F)$ and $\theta'=\theta'(k_F)$, one has $\theta_1-\theta_F=\theta'\delta/2$ and $\theta_2-\theta_F=-\theta'\delta/2$. Define the positive denominators

$$D_1=\mu-e(-k_F),\qquad D_3=e(3k_F)-\mu,\qquad \bar D_3=\mu-e(-3k_F).$$

For states $a,b$ replacing 3, 4 and $c,d$ replacing 1, 2, the interaction vertex is

$$M(a,b;c,d)=U(k_a-k_c)\langle a|c\rangle\langle b|d\rangle-U(k_b-k_c)\langle b|c\rangle\langle a|d\rangle .$$

The leading conductance correction has been shown to vary as $T^4$, with a coefficient set by the amplitude slope $F$, and the calculation of $F$ to first order in the impurity has been set up. It remains to add the contributions of the four electron lines, test the resulting formula and apply it to an example.
